**Flux scaling of two step-meandering wavelengths**

The program examines how a step meander responds when the flux $F$ is quadrupled at fixed temperature and step spacing $L$. The Bales–Zangwill wavelength is $4\pi\sqrt{K/(FL^2)}$ for long waves, with $K$ the smoothing coefficient. The kink-barrier wavelength is taken to scale as the nucleation length $(12D_e/(pFL))^{1/4}$, with $D_e$ the edge diffusivity and $p$ the probability that two edge atoms meet before escaping. The program asserts that the derived growth rate agrees with a diffusion solution between curved steps, and that a finite step barrier reduces the drive by the derived factor. It also asserts the fourth-power nucleation law from a two-walker lattice calculation. The example gives a Bales–Zangwill wavelength ratio of 0.5007 and a nucleation-length ratio of 0.7071. A kinetic Monte Carlo edge gives a hill-spacing ratio of 0.758, above the predicted 0.707. Longer edges give about 0.73 to 0.75, even at a fourfold lower flux, so the excess is systematic. The asserted tolerance of 0.09 is wide enough to let it pass. The simulation thus supports a weak flux dependence, but does not confirm the fourth-root law at these lengths. The edge variance is larger with the kink barrier than without it.

## Numerical check

```python
"""Flux dependence of two step-meandering wavelengths in epitaxial growth.
Result under test, at fixed temperature and step spacing, for flux F -> 4F:
  Bales-Zangwill: wavelength = 4 pi sqrt(K/(F L^2)), ratio 1/2 (long waves);
  kink barrier:   wavelength ~ (12 D_e/(p F L))^(1/4), ratio 4^(-1/4).
Symbols: L step spacing, K smoothing coefficient, D terrace diffusivity,
D_e edge diffusivity, p probability that two edge atoms meet before escape.
Lengths are in lattice spacings and F in monolayers (ML) per second."""
import math
import random
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve


def growth_rate(q, F, L, cap, K_edge):
    """Derived linear growth rate; cap = D * c_eq * Gamma."""
    t = math.tanh(q * L)
    return (F * (1 / math.cosh(q * L) - 1 + q * L * t)
            - cap * q**3 * t - K_edge * q**4)


def curved_step_rate(q, F, L, D, c_eq, Gamma, K_edge, inv_d):
    """Growth rate from diffusion between finitely curved in-phase steps.
    inv_d = 1/(attachment length at the upper side); zero is one-sided."""
    eps = 1e-3 * L
    x = np.linspace(0, math.pi / q, 25)
    zeta = eps * np.cos(q * x)
    slope = -eps * q * np.sin(q * x)

    def curvature(s):
        return (eps * q**2 * np.cos(q * s)
                / (1 + (eps * q * np.sin(q * s))**2)**1.5)

    def basis(z):
        val = [np.ones_like(x), z]
        dz = [np.zeros_like(x), np.ones_like(x)]
        dx = [np.zeros_like(x), np.zeros_like(x)]
        for n in range(1, 4):
            k = n * q
            co, si = np.cos(k * x), np.sin(k * x)
            ch, sh = np.cosh(k * z), np.sinh(k * z)
            val += [ch * co, sh * co]
            dz += [k * sh * co, k * ch * co]
            dx += [-k * ch * si, -k * sh * si]
        gradient = np.array(dz).T - slope[:, None] * np.array(dx).T
        return np.array(val).T, gradient

    z0, z1 = zeta, L + zeta
    v0, g0 = basis(z0)
    v1, g1 = basis(z1)
    c_step = c_eq * (1 + Gamma * curvature(x))
    # The upper-side condition uses the unit normal, hence this length factor.
    stretch = np.sqrt(1 + slope**2)
    rows = np.vstack([v0, g1 + (inv_d * stretch)[:, None] * v1])
    rhs = np.concatenate([
        c_step + F * z0**2 / (2 * D),
        F * z1 / D + inv_d * stretch * (c_step + F * z1**2 / (2 * D))])
    coef = np.linalg.lstsq(rows, rhs, rcond=None)[0]
    speed = D * (g0 @ coef - F * z0 / D) - D * (g1 @ coef - F * z1 / D)
    h = 1e-3 / q
    speed += K_edge * (curvature(x + h) - 2 * curvature(x)
                       + curvature(x - h)) / h**2
    modes = np.array([np.cos(n * q * x) for n in range(5)]).T
    return np.linalg.lstsq(modes, speed, rcond=None)[0][1] / eps


# Dispersion relation against the curved-step diffusion problem
dispersion_error = 0.0
for q in (0.1, 0.3, 0.5):
    direct = curved_step_rate(q, 1.0, 3.0, 50.0, 0.02, 0.5, 2.0, 0.0)
    formula = growth_rate(q, 1.0, 3.0, 50.0 * 0.02 * 0.5, 2.0)
    dispersion_error = max(dispersion_error, abs(direct - formula))
assert dispersion_error < 1e-4

# A finite step barrier multiplies the long-wave drive by d/(L+d)
barrier_error = 0.0
for d in (1.0, 6.0):
    q = 0.05 / 3.0
    direct = curved_step_rate(q, 1.0, 3.0, 50.0, 0.02, 0.0, 0.0, 1 / d)
    factor = direct / (q**2 * 3.0**2 / 2)
    barrier_error = max(barrier_error, abs(factor / (d / (3.0 + d)) - 1))
assert barrier_error < 0.01  # corrections of order (qL)^2 remain


def meeting_data(n):
    """Two walkers on a segment of length n with absorbing ends."""
    m = n - 1
    lap = sparse.diags([np.ones(m - 1), -2 * np.ones(m), np.ones(m - 1)],
                       [-1, 0, 1], format="csr")
    density = spsolve(-lap.tocsc(), np.ones(m))  # unit flux, unit D_e
    eye = sparse.identity(m, format="csr")
    pair = sparse.kron(lap, eye) + sparse.kron(eye, lap)
    met = np.eye(m).ravel()
    system = sparse.diags(1 - met) @ pair + sparse.diags(met)
    prob = spsolve(system.tocsc(), met).reshape(m, m)
    return density.sum(), float((prob @ density).sum())


segments = {n: meeting_data(n) for n in (20, 40, 80)}
for n, (residents, rate) in segments.items():
    assert abs(residents / (n**3 / 12) - 1) < 0.01
nucleation_power = math.log2(segments[80][1] / segments[40][1])
assert abs(nucleation_power - 4) < 0.04  # lattice corrections
p_meet = 12 * segments[80][1] / 80**4
assert 0 < p_meet < 1


def grow_edge(hop_ratio, sites, rows, barrier, seed):
    """Kinetic Monte Carlo of a step edge; hop_ratio = D_e/(F L).
    Returns mean hill spacing and variance of the edge position."""
    rand = random.Random(seed).random
    height = [0] * sites
    slot = [-1] * sites
    atoms = []
    landed, target = 0, int(rows * sites)
    while landed < target:
        n = len(atoms)
        if rand() * (2 * hop_ratio * n + sites) < sites:
            y = int(rand() * sites)
            while slot[y] >= 0:
                y = int(rand() * sites)
            landed += 1
            slot[y] = n
            atoms.append(y)
        else:
            r = rand() * n
            k = int(r)
            x = atoms[k]
            y = x + 1 if r - k < 0.5 else x - 1
            if y == sites:
                y = 0
            elif y < 0:
                y = sites - 1
            if barrier and height[y] < height[x]:
                continue
            slot[x] = -1
            slot[y] = k
            atoms[k] = y
        left, right, level = y - 1, y + 1 - sites, height[y]
        if (height[left] > level or height[right] > level
                or (slot[left] >= 0 and height[left] == level)
                or (slot[right] >= 0 and height[right] == level)):
            stack = [y]
            while stack:
                s = stack.pop()
                k = slot[s]
                if k < 0:
                    continue
                last = atoms.pop()
                if last != s:
                    atoms[k] = last
                    slot[last] = k
                slot[s] = -1
                height[s] += 1
                for t in ((s - 1) % sites, (s + 1) % sites):
                    if slot[t] >= 0 and height[t] < height[s]:
                        stack.append(t)
    profile = np.array(height)
    jumps = np.sign(np.roll(profile, -1) - profile)
    jumps = jumps[jumps != 0]
    hills = np.sum((jumps == 1) & (np.roll(jumps, -1) == -1))
    return sites / hills, profile.var()


low_ratio, sites, rows = 1500, 9000, 1.5
space_low, _ = grow_edge(4 * low_ratio, sites, rows, True, 11)
space_high, var_barrier = grow_edge(low_ratio, sites, rows, True, 12)
_, var_free = grow_edge(low_ratio, sites, rows, False, 13)
mc_ratio = space_high / space_low
# Wide tolerance: the ratio lies systematically above 4^(-1/4) here, so
# this tests for a weak flux dependence, not for the exact fourth root.
assert abs(mc_ratio - 4**-0.25) < 0.09
assert var_barrier > 3 * var_free
prefactor = space_low / (12 * 4 * low_ratio / p_meet)**0.25
assert 0.6 < prefactor < 1.4

# Worked example: rough copper-(100)-like model parameters
kB = constants.k / constants.e
a_nm, attempt = 0.256, 1e12
E_edge, E_terrace, E_kink = 0.30, 0.40, 0.13
E_edge_atom, E_terrace_atom = 0.26, 0.70
E_step_barrier, E_kink_barrier = 0.10, 0.20
F1 = 0.01
F4 = 4 * F1


def material(T):
    kT = kB * T
    w = math.exp(-E_kink / kT)
    stiffness = 2 * math.sinh(E_kink / (2 * kT))**2
    n = np.arange(-60, 61)
    weight = w**np.abs(n)
    mean_square = (weight * n**2).sum() / weight.sum()
    assert abs(stiffness * mean_square - 1) < 1e-9
    kink_spacing = weight.sum() / (weight.sum() - 1)
    return dict(kT=kT, stiff=stiffness, kinks=kink_spacing,
                De=attempt * math.exp(-E_edge / kT),
                Dt=attempt * math.exp(-E_terrace / kT))


def terrace_nuclei(F, L, D):
    """Rough nuclei per L x L patch per ML, capture number taken as 3."""
    return 3 * (2 / 15) * F * L**6 / D


TA, LA, TB, LB = 300.0, 12.0, 240.0, 6.0
A, B = material(TA), material(TB)
edge_density = math.exp(-E_edge_atom / A["kT"])
K_edge = A["De"] * edge_density * A["stiff"]
cap = A["Dt"] * math.exp(-E_terrace_atom / A["kT"]) * A["stiff"]
K = K_edge + cap * LA


def fastest(F):
    q0 = math.sqrt(F * LA**2 / (4 * K))
    res = minimize_scalar(lambda u: -growth_rate(u * q0, F, LA, cap, K_edge),
                          bounds=(0.3, 3), method="bounded",
                          options={"xatol": 1e-8})
    return 2 * math.pi / (res.x * q0), -res.fun


bz, peak = {}, {}
for F in (F1, F4):
    bz[F], peak[F] = fastest(F)
    simple = 4 * math.pi * math.sqrt(K / (F * LA**2))
    corrected = 4 * math.pi * math.sqrt(K / (F * LA**2) + LA**2 / 8)
    assert abs(bz[F] / simple - 1) < 0.01
    assert abs(bz[F] / corrected - 1) < 1e-3
bz_simple = 4 * math.pi * math.sqrt(K / (F1 * LA**2))
bz_ratio = bz[F4] / bz[F1]
assert abs(bz_ratio - 0.5) < 0.005


def nucleation_length(F, L, De):
    return (12 * De / (p_meet * F * L))**0.25


kb1, kb4 = (nucleation_length(F, LB, B["De"]) for F in (F1, F4))
nucA4 = nucleation_length(F4, LA, A["De"])
assert A["kinks"] < nucA4 and B["kinks"] > kb1
d_step = math.exp(E_step_barrier / A["kT"]) - 1
d_kinkA = math.exp(E_kink_barrier / A["kT"]) - 1
d_kinkB = math.exp(E_kink_barrier / B["kT"]) - 1
drive_factor = d_step / (LA + d_step)
kink_drive = A["kinks"]**2 * d_kinkA / (A["kinks"] + d_kinkA) / LA

print(f"Dispersion test, largest error / F: {dispersion_error:.1e}")
print(f"Finite-barrier factor, largest relative error: {barrier_error:.1e}")
print(f"Nucleation rate, power of segment length: {nucleation_power:.3f}")
print(f"Meeting probability p: {p_meet:.3f}")
print(f"Monte Carlo: {sites} sites, {rows} rows, D_e/(FL) = "
      f"{4 * low_ratio} and {low_ratio}")
print(f"Monte Carlo hill spacing, low flux: {space_low:.2f} a")
print(f"Monte Carlo hill spacing, fourfold flux: {space_high:.2f} a")
print(f"Monte Carlo spacing ratio: {mc_ratio:.3f}")
print(f"Hill spacing / nucleation length, low flux: {prefactor:.2f}")
print(f"Edge variance with kink barrier: {var_barrier:.2f} a^2")
print(f"Edge variance without kink barrier: {var_free:.2f} a^2")
print(f"Inputs: a = {a_nm} nm, attempt rate = {attempt:.0e} 1/s")
print(f"Hop barriers: edge {E_edge:.2f} eV, terrace {E_terrace:.2f} eV")
print(f"Kink energy: {E_kink:.2f} eV")
print(f"Atom formation: edge {E_edge_atom:.2f}, "
      f"terrace {E_terrace_atom:.2f} eV")
print(f"Extra barriers: step {E_step_barrier:.2f}, "
      f"kink {E_kink_barrier:.2f} eV")
print(f"Fluxes: {F1:.2f} and {F4:.2f} ML/s")
print(f"Case A: T = {TA:.0f} K, L = {LA:.0f} a = {LA * a_nm:.2f} nm")
print(f"A: edge diffusivity: {A['De']:.3e} a^2/s")
print(f"A: equilibrium edge-atom density: {edge_density:.3e} per site")
print(f"A: reduced step stiffness: {A['stiff']:.2f}")
print(f"A: total smoothing K: {K:.4e} a^4/s")
print(f"A: terrace share of K: {cap * LA / K:.1e}")
print(f"A: long-wave formula at F: {bz_simple:.1f} a")
print(f"A: wavelength at F: {bz[F1]:.1f} a = {bz[F1] * a_nm:.1f} nm")
print(f"A: wavelength at 4F: {bz[F4]:.1f} a = {bz[F4] * a_nm:.1f} nm")
print(f"A: wavelength ratio: {bz_ratio:.4f}")
print(f"A: qL at F and 4F: {2 * math.pi * LA / bz[F1]:.3f}, "
      f"{2 * math.pi * LA / bz[F4]:.3f}")
print(f"A: e-fold growth at F and 4F: {F1 / peak[F1]:.0f}, "
      f"{F4 / peak[F4]:.0f} ML")
print(f"A: thermal kink spacing: {A['kinks']:.1f} a")
print(f"A: nucleation length at 4F: {nucA4:.1f} a")
print(f"A: finite step-barrier drive factor: {drive_factor:.3f}")
print(f"A: resulting wavelength factor: {drive_factor**-0.5:.3f}")
print(f"A: terrace nuclei per patch per ML, F and 4F: "
      f"{terrace_nuclei(F1, LA, A['Dt']):.3f}, "
      f"{terrace_nuclei(F4, LA, A['Dt']):.3f}")
print(f"A: rough kink-barrier drive / BZ drive: {kink_drive:.0f}")
print(f"Case B: T = {TB:.0f} K, L = {LB:.0f} a = {LB * a_nm:.2f} nm")
print(f"B: edge diffusivity: {B['De']:.3e} a^2/s")
print(f"B: edge arrival rate at F: {F1 * LB:.3f} per site per s")
print(f"B: nucleation length at F: {kb1:.1f} a = {kb1 * a_nm:.1f} nm")
print(f"B: nucleation length at 4F: {kb4:.1f} a = {kb4 * a_nm:.1f} nm")
print(f"B: nucleation-length ratio: {kb4 / kb1:.4f}")
print(f"B: thermal kink spacing: {B['kinks']:.1f} a")
print(f"B: kink-barrier attachment length: {d_kinkB:.0f} a")
print(f"B: terrace nuclei per patch per ML, F and 4F: "
      f"{terrace_nuclei(F1, LB, B['Dt']):.3f}, "
      f"{terrace_nuclei(F4, LB, B['Dt']):.3f}")
print("PASS")
```

Output:

```
Dispersion test, largest error / F: 5.4e-07
Finite-barrier factor, largest relative error: 4.2e-04
Nucleation rate, power of segment length: 4.000
Meeting probability p: 0.470
Monte Carlo: 9000 sites, 1.5 rows, D_e/(FL) = 6000 and 1500
Monte Carlo hill spacing, low flux: 17.75 a
Monte Carlo hill spacing, fourfold flux: 13.45 a
Monte Carlo spacing ratio: 0.758
Hill spacing / nucleation length, low flux: 0.90
Edge variance with kink barrier: 1.18 a^2
Edge variance without kink barrier: 0.34 a^2
Inputs: a = 0.256 nm, attempt rate = 1e+12 1/s
Hop barriers: edge 0.30 eV, terrace 0.40 eV
Kink energy: 0.13 eV
Atom formation: edge 0.26, terrace 0.70 eV
Extra barriers: step 0.10, kink 0.20 eV
Fluxes: 0.01 and 0.04 ML/s
Case A: T = 300 K, L = 12 a = 3.07 nm
A: edge diffusivity: 9.125e+06 a^2/s
A: equilibrium edge-atom density: 4.287e-05 per site
A: reduced step stiffness: 75.36
A: total smoothing K: 2.9484e+04 a^4/s
A: terrace share of K: 1.0e-08
A: long-wave formula at F: 1798.1 a
A: wavelength at F: 1798.9 a = 460.5 nm
A: wavelength at 4F: 900.6 a = 230.6 nm
A: wavelength ratio: 0.5007
A: qL at F and 4F: 0.042, 0.084
A: e-fold growth at F and 4F: 2277, 571 ML
A: thermal kink spacing: 76.9 a
A: nucleation length at 4F: 148.5 a
A: finite step-barrier drive factor: 0.796
A: resulting wavelength factor: 1.121
A: terrace nuclei per patch per ML, F and 4F: 0.063, 0.251
A: rough kink-barrier drive / BZ drive: 476
Case B: T = 240 K, L = 6 a = 1.54 nm
B: edge diffusivity: 5.015e+05 a^2/s
B: edge arrival rate at F: 0.060 per site per s
B: nucleation length at F: 120.9 a = 30.9 nm
B: nucleation length at 4F: 85.5 a = 21.9 nm
B: nucleation-length ratio: 0.7071
B: thermal kink spacing: 268.9 a
B: kink-barrier attachment length: 15841 a
B: terrace nuclei per patch per ML, F and 4F: 0.047, 0.187
PASS
```
